**Student:** A Fano factor above one for a dilute beam of charges $e^*$ looks like bunching. Why should I believe anything else?

**Lecturer:** Count events in both directions. At second order in the tunnelling amplitude $\gamma$ (a rate), a weak contact passes charge $e^*$ forward at rate $W_f$, out of the beam edge, and backward at rate $W_b$. With one-sided noise $S$ of the tunnelling current $I$,
$$I=e^*(W_f-W_b),\quad S=2e^{*2}(W_f+W_b),\quad F\equiv\frac{S}{2e^*I}=\frac{W_f+W_b}{W_f-W_b}.$$
Backward events raise $F$ without any bunching.

**Student:** What drives backward events?

**Lecturer:** The amplitudes for tunnelling at times $0$ and $t$ interfere, and anyons arriving in between change their relative phase. In a Laughlin edge with $e^*=\nu e$, one beam anyon is a voltage pulse with $\int V\,dt=e^*h/(\nu e^2)=h/e$. The forward phase is $e^*\int V\,dt/\hbar=2\pi\nu\equiv2\theta$, the full braiding phase; the backward phase is $-2\theta$. For Poisson arrivals at rate $\lambda=I_{\rm in}/e^*$,
$$\sum_n e^{-\lambda t}\frac{(\lambda t)^n}{n!}e^{2i\theta n}=e^{-\lambda t(1-e^{2i\theta})}.$$

My premises are pulses of zero duration, an unbiased target edge, both edges at temperature $T$, and $0<\delta<1/2$, $0<\theta<\pi/2$. The equilibrium tunnelling correlator, with short-time cutoff $\tau_0\to0$ inside the integrals, is
$$\left[\frac{\pi k_BT\tau_0/\hbar}{i\sinh(\pi k_BTt/\hbar)}\right]^{2\delta},\quad t>0.$$
Negative times supply the complex conjugate. I keep $\theta$ and $\delta$ independent to study scaling.

## Dimensional analysis

**Student:** That leaves $\gamma$, $\tau_0$, $\lambda$ and $T$. Too many parameters.

**Lecturer:** Set $u=\pi k_BTt/\hbar$ and
$$x=\frac{\hbar\lambda}{\pi k_BT},\quad z=x(1-e^{2i\theta}),\quad J(z)=\int_0^\infty\frac{e^{-zu}}{(\sinh u)^{2\delta}}\,du.$$
Both rates share the factor $K=2|\gamma|^2\tau_0^{2\delta}(\pi k_BT/\hbar)^{2\delta-1}$:
$$W_f=K\,\mathrm{Re}[e^{-i\pi\delta}J(z)],\qquad W_b=K\,\mathrm{Re}[e^{-i\pi\delta}J(z^*)].$$
Since $J(z^*)=J(z)^*$, the sum is $2\cos(\pi\delta)\,K\,\mathrm{Re}J$ and the difference is $2\sin(\pi\delta)\,K\,\mathrm{Im}J$. Thus
$$F=\cot(\pi\delta)\cot(\arg J).$$
$K$ cancels, so $F$ depends on $x,\theta,\delta$. Substituting $s=e^{-2u}$ gives
$$J=2^{2\delta-1}\Gamma(1-2\delta)\frac{\Gamma(\delta+z/2)}{\Gamma(1-\delta+z/2)}.$$

## Cold and warm limits

**Student:** If pairs at the contact are thermal, cooling should kill the effect.

**Lecturer:** Take $x\to\infty$. Then $\sinh u\to u$ and $J\to\Gamma(1-2\delta)z^{2\delta-1}$. Quantum fluctuations at the contact suffice. Because $z=2x\sin\theta\,e^{-i(\pi/2-\theta)}$, $\arg J$ tends to $b=(\pi/2-\theta)(1-2\delta)$, so
$$F_0=\cot(\pi\delta)\cot b=-\cot(\pi\delta)\cot[(\pi/2-\theta)(2\delta-1)].$$

For the correction, use $(\sinh u)^{-2\delta}=u^{-2\delta}(1-\delta u^2/3+\dots)$. Integration multiplies $J$ by $1-\kappa/z^2$, with $\kappa=\frac{2}{3}\delta(1-\delta)(1-2\delta)$. The argument changes by $-\kappa\cot\theta/(2x^2)$, and therefore
$$F\simeq F_0\left[1+\frac{c}{x^2}\right],\qquad c=\frac{\kappa\cot\theta}{\sin2b}.$$

**Student:** And warm?

**Lecturer:** Expand $\ln J$ at small $z$. With the trigamma function $\psi_1$ and the digamma reflection formula,
$$\ln\frac{J(z)}{J(0)}=-\frac{\pi}{2}\cot(\pi\delta)\,z+\frac{\Delta}{8}z^2+\dots,\quad \Delta=\psi_1(\delta)-\psi_1(1-\delta).$$
Using $\mathrm{Im}\,z=-x\sin2\theta$ and $\mathrm{Im}\,z^2=-4x^2\sin^2\theta\sin2\theta$,
$$F\simeq\frac{2}{\pi x\sin2\theta}\,[1+Dx],\qquad D=\frac{\Delta\sin^2\theta}{\pi\cot\pi\delta}.$$
The leading term is $2k_BT/(\hbar\lambda\sin2\theta)$: Johnson noise with effective bias energy $\hbar\lambda\sin2\theta$. It contains no $\delta$.

The leading forms meet at
$$x_\times=\frac{2}{\pi F_0\sin2\theta},\qquad T_\times=\frac{\hbar\lambda F_0\sin2\theta}{2k_B}.$$

**Student:** Does the current at least grow with the beam?

**Lecturer:** On the warm side, $I\propto\lambda T^{2\delta-2}$. On the cold side, $I\propto\lambda^{2\delta-1}$, which falls as $\lambda$ rises. At fixed $T$ the current therefore has a maximum between the limits.

## Limits in angle and exponent

**Student:** Now vary $\theta$ and $\delta$ in $F_0$.

**Lecturer:** Expanding the two cotangents gives the cold-limit table, with $\varphi=\pi/2-\theta$ and $\varepsilon=1/2-\delta$.

| Limit | Leading form | Correction factor |
|---|---|---|
| $\theta\to0$ | $1$ | $1+2\theta(1-2\delta)/\sin2\pi\delta$ |
| $\theta\to\pi/2$ | $\cot(\pi\delta)/[\varphi(1-2\delta)]$ | $1-\varphi^2(1-2\delta)^2/3$ |
| $\delta\to0$ | $\tan\theta/(\pi\delta)$ | $1+4\delta\varphi/\sin2\theta$ |
| $\delta\to1/2$ | $\pi/(\pi-2\theta)$ | $1+4\varepsilon^2\theta(\pi-\theta)/3$ |

At $\theta=\pi/2$, one arrival gives the factor $-1$ in either direction, so $W_f=W_b$ and the current vanishes.

**Student:** But with $\theta\to0$ there is no braiding. How can $F$ settle at one?

**Lecturer:** The order of limits matters. The expansion variable is $|z|=2x\sin\theta$, so the cold limit was taken first. At fixed $x$, small $\theta$ gives $F\simeq1/(\pi x\theta)$ instead. The two leading forms meet at $\theta=1/(\pi x)$.

In the cold limit, the small-angle correction reaches one at $\theta_c=\sin(2\pi\delta)/[2(1-2\delta)]$. The two leading forms in $\delta$ meet at $\delta_\times=(\pi-2\theta)\tan\theta/\pi^2$.

**Student:** Then small $\nu$ should make $F$ diverge through the $\delta\to0$ row.

**Lecturer:** That row fixes $\theta$. On the line $\theta=\pi\delta$, $b=(\pi/2)(1-2\delta)^2$, so $\cot b\simeq2\pi\delta(1-\delta)$ and $F_0\simeq2(1-\delta)$. The vanishing angle cancels the divergence.

## Numbers for $\nu=1/5$

**Student:** Put in $\theta=\pi/5$, $\delta=1/5$.

**Lecturer:** Here $e^*=e/5$. Choose a beam current of 10⁻¹⁰ A and a temperature of 0.02 K.

| Quantity | Value |
|---|---|
| Cold-limit $F_0$ | 2.17 |
| Cold-limit $W_b/W_f$ | 0.369 |
| Cold coefficient $c$ | 0.0974 |
| Warm coefficient $D$ | 1.92 |
| Arrival rate $\lambda$ | 3.12 × 10⁹ s⁻¹ |
| $x$ at the chosen temperature | 0.379 |
| Crossover $x_\times$ | 0.309 |
| Crossover temperature $T_\times$ | 0.0246 K |
| $F$ from the full $J$ | 3.26 |
| $\theta_c$ | 0.793 rad |
| $\delta_\times$ | 0.139 |

**Student:** So the chosen temperature is below $T_\times$, and I can quote $F_0$?

**Lecturer:** Quote the full value. The temperature is below the crossover, yet $F$ still exceeds $F_0$ by 50.4 percent. The setting also has $\theta<\theta_c$ and $\delta>\delta_\times$: it lies on the small-angle side and on the $\delta\to1/2$ side of those crossovers.

**Student:** And the bunching?

**Lecturer:** None is needed. Every event in this calculation carries one $e^*$; the ratio $W_b/W_f=(F_0-1)/(F_0+1)$ accounts for the whole cold-limit excess above one.